# Paralinear Oxidation: A Limiting Scale Thickness and Unending Metal Loss: a numerical check

```python
"""
Paralinear scale growth: dx/dt = k/x - s, with constant k and s.
Result under test: x tends to L = k/s, while the metal recession
y = (x - x0 + s t)/phi keeps growing at a rate that tends to s/phi.
  x   oxide thickness (um), x0 its starting value
  k   growth constant (um^2/h), x^2 = 2 k t without evaporation
  s   oxide thickness evaporated per time (um/h)
  phi oxide volume formed per volume of metal consumed
  y   recession of the metal surface (um)
Closed form: x = L [1 + W((x0/L - 1) exp(x0/L - 1 - s^2 t/k))],
W = principal Lambert function.
Example: chromium forming Cr2O3 at 1273 K in humid oxygen-argon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# Round model parameters and rough material data
K = 0.2            # um^2/h
S = 0.005          # um/h
T = 1273.0         # K
M_CR, M_O = 51.996, 15.999       # g/mol
RHO_CR, RHO_OX = 7.2, 5.2        # g/cm^3
M_OX = 2 * M_CR + 3 * M_O
V_CR, V_OX = M_CR / RHO_CR, M_OX / RHO_OX   # cm^3/mol
PHI = V_OX / (2 * V_CR)
F_O = 3 * M_O / M_OX             # oxygen mass fraction of the oxide
L = K / S
T_SCALE = K / S**2
T_END = 20000.0    # h


def thickness(t, x0=0.0, k=K, s=S):
    limit = k / s
    w0 = x0 / limit - 1
    return limit * (1 + lambertw(w0 * np.exp(w0 - s * s * t / k)).real)


def recession(t, x0=0.0, k=K, s=S):
    return (thickness(t, x0, k, s) - x0 + s * t) / PHI


def time_to_reach(x, x0=0.0):
    return (x0 - x) / S + T_SCALE * np.log((L - x0) / (L - x))


def mass_change(t, x0=0.0):
    """Specimen mass change in mg/cm^2 (1 um * 1 g/cm^3 = 0.1 mg/cm^2)."""
    return 0.1 * RHO_OX * (F_O * (thickness(t, x0) - x0) - (1 - F_O) * S * t)


# Bare start: time and recession by quadrature of the rate law itself
for fraction in (0.05, 0.3, 0.7, 0.95, 0.999):
    x = fraction * L
    t_quad = quad(lambda q: q / (K - S * q), 0, x, epsabs=0, epsrel=1e-11)[0]
    y_quad = quad(lambda q: K / PHI / (K - S * q), 0, x,
                  epsabs=0, epsrel=1e-11)[0]
    assert abs(time_to_reach(x) / t_quad - 1) < 1e-8
    assert abs(thickness(t_quad) / x - 1) < 1e-7
    assert abs(recession(t_quad) / y_quad - 1) < 1e-7

# Early and late limits, with times again taken from quadrature
x = 0.02 * L
t_early = quad(lambda q: q / (K - S * q), 0, x, epsabs=0, epsrel=1e-12)[0]
early_error = abs(np.sqrt(2 * K * t_early) - 2 * S * t_early / 3 - x) / x
assert early_error < 1e-4
x = 0.999 * L
t_late = quad(lambda q: q / (K - S * q), 0, x, epsabs=0, epsrel=1e-11)[0]
assert abs((1 - x / L) * np.exp(1 + t_late / T_SCALE) - 1) < 2e-3


# Mole inventory (umol/cm^2): oxide in scale, Cr consumed, O2 taken, oxide lost
def inventory_rates(t, n):
    x_now = n[0] * V_OX * 1e-2
    grown = K / x_now / (V_OX * 1e-2)
    lost = S / (V_OX * 1e-2)
    return [grown - lost, 2 * grown, 1.5 * grown, lost]


for x0 in (2.0, 60.0):
    run = solve_ivp(inventory_rates, (0, 60000), [x0 / (V_OX * 1e-2), 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-10, dense_output=True)
    assert run.success

    def weighed(t):
        n = run.sol(t)
        return (n[2] * 2 * M_O - n[3] * M_OX) * 1e-3

    for t in (300.0, 3000.0, 20000.0, 60000.0):
        n = run.sol(t)
        assert abs(n[0] * V_OX * 1e-2 - thickness(t, x0)) < 1e-5
        assert abs(n[1] * V_CR * 1e-2 - recession(t, x0)) < 1e-5
        assert abs(weighed(t) - mass_change(t, x0)) < 1e-5
    n_a, n_b = run.sol(59000.0), run.sol(60000.0)
    late_rate = (n_b[1] - n_a[1]) * V_CR * 1e-2 / 1000
    assert abs(late_rate * PHI / S - 1) < 2e-3
    assert abs(n_b[0] * V_OX * 1e-2 / L - 1) < 2e-3
    if x0 < F_O * L:
        top = minimize_scalar(lambda t: -weighed(t), bounds=(0, 5000),
                              method="bounded", options={"xatol": 1e-3})
        x_top = run.sol(top.x)[0] * V_OX * 1e-2
        assert abs(x_top / (F_O * L) - 1) < 1e-3
        assert abs(top.x / time_to_reach(F_O * L, x0) - 1) < 2e-3

# Recession lies between pure parabolic growth and the late straight line
for t in np.geomspace(1, 50000, 40):
    assert np.sqrt(2 * K * t) / PHI < recession(t) < (L + S * t) / PHI

# Mass maximum, zero crossing, and time to lose 100 um of metal
t_max = time_to_reach(F_O * L)
t_zero = brentq(mass_change, 2 * t_max, 20 * t_max)
t_100 = brentq(lambda t: recession(t) - 100, 1000, 200000)

# Gas side: rough transfer coefficient and oxygen pressure
H_GAS = 2.0        # cm/s
P_O2 = 150.0       # Torr
o2_conc = P_O2 * const.torr / (const.R * T) * 1e-6          # mol/cm^3
supply_rate = H_GAS * o2_conc / 1.5 * V_OX * 1e4 * 3600     # um/h
x_cap_nm = K / supply_rate * 1e3
cr_flux = 2 * S * 1e-4 / 3600 / V_OX                        # mol/cm^2/s
p_vapour = cr_flux / H_GAS * 1e6 * const.R * T / const.torr  # Torr


# Laminar plate: local evaporation rate relative to the plate mean
def local_ratio(z):
    return 0.5 / np.sqrt(z)


assert abs(quad(local_ratio, 0, 1)[0] - 1) < 1e-6
s_front, s_end = S * local_ratio(0.1), S * local_ratio(1.0)

# Temperature error of +10 K with rough activation energies
E_GROWTH, E_EVAP = 2.5, 0.6      # eV
kb_ev = const.k / const.e
shift = (1 / T - 1 / (T + 10)) / kb_ev
k_hot, s_hot = K * np.exp(E_GROWTH * shift), S * np.exp(E_EVAP * shift)

# Elastic energy of the scale after cooling to 293 K, from plane Hooke's law
E_MOD, NU, D_ALPHA, TOUGH = 250e9, 0.3, 1e-6, 10.0   # Pa, -, 1/K, J/m^2
strain = D_ALPHA * (T - 293)
compliance = np.array([[1, -NU], [-NU, 1]]) / E_MOD
stress = np.linalg.solve(compliance, [strain, strain])
energy_density = 0.5 * stress @ np.array([strain, strain])
assert abs(energy_density / (E_MOD * strain**2 / (1 - NU)) - 1) < 1e-10
x_spall = TOUGH / energy_density * 1e6

print(f"k = {K} um^2/h, s = {S} um/h, T = {T:.0f} K")
print(f"k = {K * 1e-8 / 3600:.3e} cm^2/s")
print(f"Densities Cr, Cr2O3: {RHO_CR}, {RHO_OX} g/cm^3")
print(f"Molar masses Cr, O: {M_CR}, {M_O} g/mol")
print(f"Volume ratio phi = {PHI:.3f}; oxygen fraction f = {F_O:.4f}")
print(f"Limiting thickness k/s = {L:.1f} um = {L * 1e-4:.2e} cm")
print(f"Time scale k/s^2 = {T_SCALE:.0f} h")
for fraction in (0.5, 0.9, 0.99):
    print(f"Time to {fraction:.2f} of limit: "
          f"{time_to_reach(fraction * L):.0f} h")
print("t (h) | x (um) | recession (um) | recession rate (um/h)")
for t in (100.0, 1000.0, 5000.0, 20000.0, 40000.0):
    print(f"{t:.0f} | {thickness(t):.2f} | {recession(t):.2f} | "
          f"{K / (PHI * thickness(t)):.5f}")
print(f"Final recession rate s/phi = {S / PHI:.5f} um/h")
print(f"  = {S / PHI * 8760:.1f} um per 8760 h")
print(f"Intercept of late line L/phi = {L / PHI:.2f} um")
print(f"Late line at {T_END:.0f} h: {(L + S * T_END) / PHI:.2f} um")
print(f"Oxide evaporated by {T_END:.0f} h: {S * T_END:.1f} um")
print(f"Recession guessed from x/phi: {thickness(T_END) / PHI:.2f} um")
print(f"Parabolic-only thickness: {np.sqrt(2 * K * T_END):.2f} um")
print(f"Parabolic-only recession: {np.sqrt(2 * K * T_END) / PHI:.2f} um")
print(f"Time to lose 100 um of metal: {t_100:.0f} h")
print(f"Mass maximum: t = {t_max:.0f} h, x = {F_O * L:.2f} um")
print(f"  mass gain there = {mass_change(t_max):.3f} mg/cm^2")
print(f"Mass change back to zero: t = {t_zero:.0f} h")
print(f"  x = {thickness(t_zero):.2f} um, y = {recession(t_zero):.2f} um")
print(f"Mass change at {T_END:.0f} h: {mass_change(T_END):.2f} mg/cm^2")
print(f"Early formula error at x = 0.02 L: {early_error:.1e} (relative)")
print("NEGLECTED EFFECTS (recession y at 20000 h)")
print(f"Gas: h = {H_GAS} cm/s, O2 pressure = {P_O2:.0f} Torr")
print(f"Oxygen supply cap on growth: {supply_rate:.0f} um/h")
print(f"Cap matters only below x = {x_cap_nm:.3f} nm")
print(f"Pressure of vapour species (one Cr each) implied by s: {p_vapour:.2e} Torr")
for name, s_loc in (("0.1 of length", s_front), ("trailing edge", s_end)):
    print(f"Plate, {name}: s = {s_loc:.5f} um/h")
    print(f"  k/s = {K / s_loc:.1f} um, y = {recession(T_END, s=s_loc):.1f} um")
print(f"k halved: k/s = {K / 2 / S:.1f} um, "
      f"y = {recession(T_END, k=K / 2):.1f} um")
print(f"Activation energies k, s: {E_GROWTH}, {E_EVAP} eV")
print(f"+10 K: k/s = {k_hot / s_hot:.1f} um, "
      f"y = {recession(T_END, k=k_hot, s=s_hot):.1f} um")
print(f"Modulus {E_MOD / 1e9:.0f} GPa, Poisson {NU}, "
      f"toughness {TOUGH:.0f} J/m^2")
print(f"Expansion mismatch {D_ALPHA:.0e} 1/K, strain {strain:.2e}")
print(f"Elastic energy at x = k/s: {energy_density * L * 1e-6:.1f} J/m^2")
print(f"Thickness where energy equals toughness: {x_spall:.1f} um")
print(f"Full spall every 5000 h: y = {4 * recession(5000.0):.1f} um")
print("PASS")
```

Running it gives:

```
k = 0.2 um^2/h, s = 0.005 um/h, T = 1273 K
k = 5.556e-13 cm^2/s
Densities Cr, Cr2O3: 7.2, 5.2 g/cm^3
Molar masses Cr, O: 51.996, 15.999 g/mol
Volume ratio phi = 2.024; oxygen fraction f = 0.3158
Limiting thickness k/s = 40.0 um = 4.00e-03 cm
Time scale k/s^2 = 8000 h
Time to 0.50 of limit: 1545 h
Time to 0.90 of limit: 11221 h
Time to 0.99 of limit: 28921 h
t (h) | x (um) | recession (um) | recession rate (um/h)
100 | 6.00 | 3.21 | 0.01648
1000 | 16.82 | 10.78 | 0.00588
5000 | 29.85 | 27.10 | 0.00331
20000 | 38.75 | 68.57 | 0.00255
40000 | 39.90 | 118.55 | 0.00248
Final recession rate s/phi = 0.00247 um/h
  = 21.6 um per 8760 h
Intercept of late line L/phi = 19.77 um
Late line at 20000 h: 69.18 um
Oxide evaporated by 20000 h: 100.0 um
Recession guessed from x/phi: 19.15 um
Parabolic-only thickness: 89.44 um
Parabolic-only recession: 44.20 um
Time to lose 100 um of metal: 32524 h
Mass maximum: t = 510 h, x = 12.63 um
  mass gain there = 1.168 mg/cm^2
Mass change back to zero: t = 2056 h
  x = 22.27 um, y = 16.09 um
Mass change at 20000 h: -29.21 mg/cm^2
Early formula error at x = 0.02 L: 1.1e-05 (relative)
NEGLECTED EFFECTS (recession y at 20000 h)
Gas: h = 2.0 cm/s, O2 pressure = 150 Torr
Oxygen supply cap on growth: 2651 um/h
Cap matters only below x = 0.075 nm
Pressure of vapour species (one Cr each) implied by s: 3.77e-04 Torr
Plate, 0.1 of length: s = 0.00791 um/h
  k/s = 25.3 um, y = 90.6 um
Plate, trailing edge: s = 0.00250 um/h
  k/s = 80.0 um, y = 54.2 um
k halved: k/s = 20.0 um, y = 59.3 um
Activation energies k, s: 2.5, 0.6 eV
+10 K: k/s = 45.8 um, y = 73.3 um
Modulus 250 GPa, Poisson 0.3, toughness 10 J/m^2
Expansion mismatch 1e-06 1/K, strain 9.80e-04
Elastic energy at x = k/s: 13.7 J/m^2
Thickness where energy equals toughness: 29.2 um
Full spall every 5000 h: y = 108.4 um
PASS
```
